# Choosing the self-consistency scheme in Schrödinger-Poisson calculations: predictor-corrector, underrelaxation or Anderson mixing

## What the setting does

A Schrödinger-Poisson program alternates between two problems: the potential fixes the subbands, and the electrons in the subbands fix the potential. The self-consistency setting decides how the new potential is formed. The Trellakis predictor-corrector scheme puts the following density into Poisson's equation:

$$\tilde n(z;u',u)=\sum_k\psi_k^2(z)\,N\big(E_k+u'(z)-u(z)\big). \qquad (1)$$

Here $u$ is the old potential energy, with subbands $\psi_k,E_k$; $u'$ is the new one, still unknown; and $N(E)$ is the number of electrons per area in a subband with edge $E$. Each occupation is shifted by the local potential change. Poisson's equation becomes nonlinear and is solved for $u'$, after which the Schrödinger equation is solved again.

For an electron layer confined in one direction and free in the other two, in the Hartree approximation, this iteration converges from any start close enough to the solution, at every nonzero temperature and every density, without a mixing parameter. In the three layers calculated below it needed 5 or 6 Schrödinger solves. The best Anderson runs needed 11 to 20, and the best underrelaxed runs 76 to 283.

## The equations being solved

Formulas are in Hartree atomic units; numbers are in meV, nm and K, the natural scales here. The mass $m$ and permittivity $\varepsilon$ are constant, the donors $N_D$ are fully ionised, the Fermi level is zero, and the wave functions vanish at both ends, where gates fix $u$. The subbands obey $-\psi_k''/2m+u\psi_k=E_k\psi_k$.

With two spins and in-plane momentum $p$, the substitution $t=p^2/2m$, $p\,dp=m\,dt$, gives

$$N(E)=2\int\!\frac{d^2p}{(2\pi)^2}\,f\!\left(E+\tfrac{p^2}{2m}\right)=\frac m\pi\int_0^\infty\! f(E+t)\,dt=\frac{mkT}{\pi}\ln\!\left(1+e^{-E/kT}\right),$$

where $f(E)=1/(1+e^{E/kT})$. Its negative slope is

$$g(E)=-\frac{dN}{dE}=\frac m\pi f(E).$$

It is positive and falls with energy. Both properties carry the convergence proof.

The electrostatic potential $\phi$ obeys $\varepsilon\phi''=-4\pi(N_D-n)$. Since $u=-\phi$ for an electron,

$$Lu=b+n[u]-N_D,\qquad L=-\frac{\varepsilon}{4\pi}\frac{d^2}{dz^2},\qquad n[u]=\sum_k\psi_k^2N(E_k). \qquad (2)$$

On a grid, $b$ holds the gate values, and $L$ acts on functions that vanish at the ends. For these, partial integration gives $\langle v|L|v\rangle=(\varepsilon/4\pi)\int v'^2dz>0$.

## Why the occupations are shifted locally

If $u$ rises by a constant $c$, every $E_k$ rises by $c$ and no $\psi_k$ changes. The new density is then exactly $\sum_k\psi_k^2N(E_k+c)$. Equation (1) applies this rule point by point, which is an approximation when the change varies in space. For a sine-shaped change of 5 meV amplitude across the 60 nm layer at 300 K, the largest error of the predicted density was 0.0024 of the donor density. Keeping the old density gave 0.105.

The approximation does not alter the answer. At a fixed point $u'=u$, the shift in (1) vanishes, $\tilde n=n[u]$, and Poisson's equation is (2). Conversely, a solution of (2) satisfies the inner equation with $u'=u$.

The inner equation, $Lu'-b+N_D-\tilde n(u',u)=0$, has one solution. Define $W(E)=\int_E^\infty N(t)\,dt$, so that $W'=-N$ and $W''=g>0$. The left side is the derivative with respect to $u'$ of

$$\tfrac12\langle u'|L|u'\rangle-\langle b-N_D|u'\rangle+\int\sum_k\psi_k^2\,W(E_k+u'-u)\,dz .$$

The first term is quadratic and positive, and the last is convex and nonnegative, so there is exactly one minimum. Newton's method needs the matrix $L+D'$, where $D'$ is diagonal with entries $\sum_k\psi_k^2g(E_k+u'-u)$. Steps are halved when they fail to reduce the defect. No diagonalization is needed inside this loop.

## The true response of the electrons

How fast the outer iteration converges depends on how the predictor differs from the true response. Let $u$ change by a small $w$ with matrix elements $w_{kl}=\int\psi_kw\psi_l\,dz$. First-order perturbation theory gives

$$\delta E_k=w_{kk},\qquad \delta\psi_k=\sum_{l\ne k}\frac{w_{lk}}{E_k-E_l}\psi_l .$$

Writing $N_k=N(E_k)$ and $g_k=g(E_k)$, we obtain

$$\delta n=-\sum_kg_kw_{kk}\psi_k^2+2\sum_{k\neq l}\frac{N_k\,w_{kl}}{E_k-E_l}\psi_k\psi_l .$$

In the double sum, take half of each term and add half of the term with $k$ and $l$ exchanged. The denominator changes sign, so $2N_k$ becomes $N_k-N_l$:

$$\delta n=-\sum_{kl}G_{kl}\,w_{kl}\,\psi_k\psi_l\equiv-Xw,\qquad G_{kk}=g_k,\quad G_{kl}=-\frac{N_k-N_l}{E_k-E_l}.$$

Because $g=-dN/dE$, $G_{kl}$ is the mean of $g$ between $E_k$ and $E_l$, hence positive. Therefore

$$\langle v|X|v\rangle=\sum_{kl}G_{kl}|v_{kl}|^2\ge0 .$$

It follows that (2) has at most one solution. For two solutions differing by $d$, integrating the response along the straight line between them gives $Ld=-\bar Xd$, where $\bar X\ge0$ is the average of $X$ on that line. Then $\langle d|L|d\rangle+\langle d|\bar X|d\rangle=0$, which forces $d=0$.

## Why the predictor-corrector converges

Let the old and new potentials differ from the solution by $\delta$ and $\delta'$. The predicted density changes in two parts. Moving both potentials together by $\delta$ gives the true response $-X\delta$, since $\tilde n=n$ when they agree. Moving the new potential by the remaining $\delta'-\delta$ gives $-D(\delta'-\delta)$, with $D(z)=\sum_k\psi_k^2g_k$. Poisson's equation then reads

$$L\delta'=-X\delta-D(\delta'-\delta)\quad\Longrightarrow\quad (L+D)\,\delta'=(D-X)\,\delta. \qquad (3)$$

Both matrices are symmetric and $L+D$ is positive, so the error factors $\lambda$ are real. For an eigenvector $v$, $\lambda=\langle D-X\rangle/\langle L+D\rangle$, where brackets denote expectation values in $v$.

To compare $D$ with $X$, use completeness, $\int\psi_k^2v^2dz=\sum_l|v_{kl}|^2$, and symmetrise in $k$ and $l$:

$$\langle v|D|v\rangle=\sum_{kl}g_k|v_{kl}|^2=\sum_{kl}\frac{g_k+g_l}{2}|v_{kl}|^2 .$$

The upper limit follows from $X\ge0$:

$$1-\lambda=\frac{\langle L+X\rangle}{\langle L+D\rangle}>0 .$$

For the lower limit, $g$ is monotone, so its mean over an interval is at most its larger end value: $G_{kl}\le\max(g_k,g_l)\le g_k+g_l$. Hence $X\le2D$ as quadratic forms, and

$$1+\lambda=\frac{\langle L+2D-X\rangle}{\langle L+D\rangle}>0 .$$

So $-1<\lambda<1$. On a finite grid the largest $|\lambda|$ is below one, which proves local convergence. Convergence from distant starts is not proved.

If all levels lie above the Fermi level, $g$ is also convex there. Its mean is then at most the average of its end values, so $X\le D$ and $\lambda\ge0$: near the solution, no error component changes sign from one step to the next.

The size of $\lambda$ can be understood from two limits. A uniform $v$ has $Xv=Dv$, so for slowly varying errors the numerator in (3) is small. For rapidly varying errors $L$ is large. Errors of intermediate wavelength remain. This argument is qualitative, and the wavelength of the slowest error was not examined. The calculated largest factors were 0.034 for a 60 nm layer and 0.035 for a 120 nm layer, both at 300 K.

As a harder test, six random potentials in a 60 nm layer at 5 K gave factors between −0.105 and 0.169. Any such potential can be made self-consistent by a suitable fixed charge profile, so these are legitimate cases of (3).

## What underrelaxation does

The plain iteration computes $P[u]=L^{-1}(b+n[u]-N_D)$. Underrelaxation takes a fraction $\alpha$ of the proposed change:

$$u'=u+\alpha\,(P[u]-u).$$

Near the solution $\delta P=-L^{-1}X\delta$. With $Xv=sLv$, $s\ge0$, an error along $v$ is multiplied by

$$1-\alpha(1+s),\qquad\text{which requires}\qquad 0<\alpha<\frac{2}{1+s_{\max}} . \qquad (4)$$

The number $s$ measures overscreening: a potential error $v$ moves electrons whose own potential is $-sv$. If $s_{\max}>1$, the plain iteration with $\alpha=1$ diverges.

The $\alpha$ with the best worst-case rate makes the two extreme factors equal and opposite, $1-\alpha(1+s_{\min})=\alpha(1+s_{\max})-1$. For $s_{\min}\approx0$ this gives $\alpha=2/(2+s_{\max})$ and an error factor $s_{\max}/(s_{\max}+2)$. For large $s_{\max}$ its logarithm is about $-2/s_{\max}$, so one decimal digit costs about $1.15\,s_{\max}$ iterations. This choice optimises the asymptotic rate for an error containing all components. If the starting error lies mostly along strongly overscreened components, a somewhat smaller $\alpha$ can reach a given threshold sooner.

Wide layers have large $s_{\max}$. For a layer of width $w_L$, the lowest eigenvalue of $L$ is $(\varepsilon/4\pi)(\pi/w_L)^2$. With $X\le2D$ this gives the bound

$$s_{\max}\le\frac{8\,D_{\max}w_L^2}{\pi\varepsilon},$$

where $D_{\max}$ is the largest value of $D(z)$. Here $D$ belongs to the solution, so before the calculation $D_{\max}$ can only be estimated, for example from the starting potential. The resulting $\alpha$ is locally safe if the estimate is not below the true value. At fixed $D_{\max}$ the bound on $s_{\max}$ grows as the square of the width, so the safe $\alpha$ shrinks.

## What Anderson mixing does

Anderson mixing keeps earlier potentials and residuals $r=P[u]-u$. Let the columns of $U$ and $R$ be the differences between successive stored potentials and residuals. In the linear regime, changing $u$ by $-Uc$ changes $r$ by $-Rc$. The method chooses $c$ to minimise $|r-Rc|$ and sets

$$u'=u-Uc+\beta\,(r-Rc).$$

If $r$ lies in the span of the stored differences, $r-Rc=0$, and in the linear regime $u-Uc$ is the solution. A few troublesome components can thus be removed together, whereas underrelaxation must keep $\alpha$ small for all of them. The price is dependence on $\beta$, on the history length, and on how linear the problem is over the stored steps.

## Worked comparison

The model layer has $m=0.07$, $\varepsilon=13$, $N_D=0.001$ nm⁻³ and gate energies of 0 and 200 meV. Every method starts from the same potential, the solution of Poisson's equation with the zero-temperature Thomas-Fermi density $n=(2m\max(-u,0))^{3/2}/3\pi^2$. Each stops when $\max|P[u]-u|<10^{-5}$ meV. The count includes the Schrödinger solve that confirms convergence, but not the inner Newton steps. Anderson mixing uses five stored differences.

| Quantity | 60 nm, 300 K | 60 nm, 20 K | 120 nm, 300 K |
|---|---:|---:|---:|
| $s_{\max}$ | 9.96 | 13.15 | 44.83 |
| largest predictor factor | 0.034 | 0.064 | 0.035 |
| predictor-corrector | 5 | 6 | 5 |
| underrelaxation, 0.6 / 0.9 of limit | 99 / 76 | 128 / 84 | 427 / 283 |
| Anderson, $\beta=0.1$ / $0.3$ / $1$ | 19 / 14 / 13 | 17 / 13 / 11 | 28 / 20 / 35 |
| Anderson on the predictor map | 5 | 5 | 5 |

For the first layer, (4) gives $\alpha<2/(1+9.96)=0.182$. At 0.9 and 1.1 times this limit, the factor along the most strongly overscreened error should be $1-1.8=-0.8$ and $1-2.2=-1.2$. Small errors placed along it were multiplied by 0.800 and 1.200 per step in magnitude: decay below the limit, growth above it.

At 0.9 of the limit, $\alpha=0.164$, and an error with $s\approx0$ shrinks only by 0.836 per step. Reducing a residual of 200 meV to $10^{-5}$ meV at this rate would take $\ln(2\times10^7)/0.179\approx94$ steps. The run needed 76 solves. The starting residual lies almost entirely along the most strongly overscreened error and contains little of the slowest components, so the factor 0.8 sets the count: $\ln(2\times10^7)/0.223\approx75$.

The predictor-corrector residuals in this layer were 200, 0.25, 0.0044, 0.00011 and 0.0000032 meV. The first step gains a factor of nearly 800. The later ratios, from the unrounded residuals, are about 0.018, 0.025 and 0.028, approaching the calculated largest factor of 0.034. Convergence is linear, with a small factor, rather than quadratic.

Doubling the width at 300 K raises $s_{\max}$ by a factor of 4.5 and the better underrelaxed count from 76 to 283. The predictor count stays at 5. The growth of $s_{\max}$ slightly exceeds the fourfold increase suggested by the square of the width. The depleted part is a possible cause: the sheet density rises from 0.0372 to 0.0972 nm⁻², more than twofold, so electrons fill a larger share of the wide layer.

These counts favour underrelaxation in one respect: its limit was calculated from the known solution, which a user does not have. Only two values of $\alpha$ and three of $\beta$ were tried, so neither competitor is fully optimised.

A Newton iteration with the exact $X$ took 6, 5 and 6 solves. It had a stricter stopping rule, a last potential step below about $3\times10^{-7}$ meV, so its counts are not directly comparable. It must also construct the full response matrix, which the predictor avoids.

## Choosing the settings

**Scheme.** For layers within the assumptions above, choose the predictor-corrector. Its advantage in time is greatest when diagonalization dominates the cost; if inner Newton steps are equally expensive, solve counts alone do not decide. Adding Anderson mixing to the predictor saved one solve in one of three cases. The proof gives only $|\lambda|<1$; the small factors and counts found here belong to these parameters. A 20 nm layer with $m=0.9$ and $\varepsilon=11.7$ at 5 K and the same doping has a largest factor near 0.4 and needs 13 solves.

**Starting potential.** Thomas-Fermi is a reasonable start. In the 60 nm layer at 300 K, a straight line between the gate values also led to convergence, in 5 solves with the predictor, 81 with underrelaxation at 0.9 of the limit, and 38, 20 and 25 with Anderson mixing for the three $\beta$ values.

**Number of subbands.** A discarded level would have contributed $\psi_k^2N(E_k+u'-u)$ to the density. Keep enough levels that this is negligible even where the potential falls most during an iteration. Levels empty at the old potential may matter at the new one.

**Convergence threshold.** With underrelaxation, prefer the residual $P[u]-u$ to the step length. Near the solution $r=-(1+L^{-1}X)\delta$, so along each eigenvector of $L^{-1}X$ the residual is $1+s\ge1$ times the error. This holds per eigenvector, not point by point: the largest error on the grid can exceed the largest residual, by up to a factor of about 2 in the two layers at 300 K. In the first layer a starting error of 17.3 meV produced a residual of about 200 meV, comparable with $17.3\times10.96\approx190$ meV. An underrelaxed step, by contrast, is $\alpha r$: for $s\approx0$ the error is $1/\alpha$ times the step, about 25 times at $\alpha=0.039$, which is 0.9 of the limit in the wide layer. For the predictor-corrector the step is $\delta'-\delta=-(1-\lambda)\delta$ along each eigenvector of (3), so when the factors $\lambda$ are small the step itself is a close measure of the error.

**Grid.** Halving the 0.50 nm step in the first layer left the sheet density at 0.0372 nm⁻² and the predictor count at 5.

## Where the guarantee changes

Several extensions keep it. A fixed band-offset profile at constant mass only changes the subbands (real heterojunctions also change the mass, which makes $N$ differ between subbands and is not covered by the proof), and a position-dependent $\varepsilon$ leaves $L$ positive. Separate valleys, each with its own complete ladder of levels, add responses that each satisfy $0\le X\le2D$. If the donor ionisation depends locally on $u'$ and increases with it, the inner equation gains a nonnegative diagonal term $C$. Then $L+C$ replaces $L$ in (3), and the proof is unchanged.

Wires are different. With one free direction, $N\propto\sqrt{-E}$ at zero temperature for $E<0$, so $g\propto1/\sqrt{-E}$ rises towards the Fermi level and then drops to zero. Consider a general filling $N=A(-E)^p$ with only the first level occupied, and choose $v=\psi_2/\psi_1$. Then $v\psi_1=\psi_2$, so $v_{1l}$ is one for $l=2$ and zero otherwise. With $a=-E_1$ and $b=E_2$,

$$\langle D\rangle=g_1=pAa^{p-1},\qquad \langle X\rangle=2G_{12}=\frac{2Aa^p}{a+b},\qquad \frac{\langle X\rangle}{\langle D\rangle}=\frac{2}{p}\,\frac{a}{a+b}.$$

As the second level approaches the Fermi level, $b\to0$, a layer ($p=1$) reaches the ratio 2, so $X\le2D$ cannot be sharpened. A wire-type filling ($p=1/2$) reaches 4. The guarantee is then lost, although the scheme diverges only if $L$ is also too small to compensate.

A dot has no free direction, and $N=2f$. When some levels are filled and every level is many $kT$ from the Fermi level, $g$ and $D$ nearly vanish while $X$ does not. Equation (3) becomes $\delta'=-L^{-1}X\delta$, the plain iteration, which diverges for $s_{\max}>1$. Damping or Anderson mixing is then needed.

The mass and permittivity used here are close to those of electrons in GaAs, and the doping, $10^{18}$ cm⁻³, is high but ordinary for devices. Hard walls directly at the gates are an idealisation: real gates are separated from the electrons by a Schottky barrier or an insulator. Exchange and correlation are also missing. At $n=0.001$ nm⁻³ the local exchange potential, $-(3\pi^2n)^{1/3}/\pi\varepsilon$, is about −11 meV, comparable with the 10 meV between the lowest two levels of the first layer. Subband energies for a real device therefore need that term. Its density dependence adds a response not contained in $X$, so the convergence proof does not cover it. Disorder is left out as well: the donors are treated as a smooth background, whereas real donors sit at random places and scatter the electrons. At this doping, a Born estimate of the total scattering rate at the Fermi energy, with zero-temperature Thomas-Fermi screening, gives a level broadening $\hbar/\tau$ of about 10 meV; the weaker screening at 300 K raises it to about 15 meV. That is as large as the lowest level spacing in the 60 nm layer and well above the 2 meV in the 120 nm layer. The layers therefore serve to compare iterations, not to predict resolved subbands. The numerical output below gives the remaining values for the three layers.

## Numbers as computed

```
mass 0.07 m_e, permittivity 13.0, donors 0.0010 nm^-3
gate energies 0 and 200 meV, stop at 1e-05 meV
Anderson history depth 5
--- width 60 nm, temperature 300 K, kT 25.852 meV
sheet density 0.03716 nm^-2, lowest u -37.66 meV
lowest levels -33.45, -23.45, -10.47, 5.26 meV; 3 levels below the Fermi level
start error 17.30 meV
predictor error factors from -0.0000 to 0.0342
s_max 9.96, underrelaxation limit alpha 0.1824
measured factor at 0.9, 1.1 of limit: 0.800, 1.200
solves, predictor-corrector: 5
solves, underrelaxation at (0.6, 0.9) of limit: 99, 76
solves, Anderson with beta (0.1, 0.3, 1.0): 19, 14, 13
solves, Anderson on predictor map: 5; exact-response Newton: 6
--- width 60 nm, temperature 20 K, kT 1.723 meV
sheet density 0.03448 nm^-2, lowest u -51.15 meV
lowest levels -47.13, -37.39, -24.53, -8.85 meV; 4 levels below the Fermi level
start error 2.65 meV
predictor error factors from -0.0000 to 0.0639
s_max 13.15, underrelaxation limit alpha 0.1414
measured factor at 0.9, 1.1 of limit: 0.800, 1.200
solves, predictor-corrector: 6
solves, underrelaxation at (0.6, 0.9) of limit: 128, 84
solves, Anderson with beta (0.1, 0.3, 1.0): 17, 13, 11
solves, Anderson on predictor map: 5; exact-response Newton: 5
--- width 120 nm, temperature 300 K, kT 25.852 meV
sheet density 0.09717 nm^-2, lowest u -38.73 meV
lowest levels -38.01, -36.01, -33.01, -29.13 meV; 8 levels below the Fermi level
start error 17.38 meV
predictor error factors from 0.0000 to 0.0346
s_max 44.83, underrelaxation limit alpha 0.0436
measured factor at 0.9, 1.1 of limit: 0.800, 1.200
solves, predictor-corrector: 5
solves, underrelaxation at (0.6, 0.9) of limit: 427, 283
solves, Anderson with beta (0.1, 0.3, 1.0): 28, 20, 35
solves, Anderson on predictor map: 5; exact-response Newton: 6
--- further checks, 60 nm and 300 K unless stated
predictor residuals (meV): 2.0e+02 2.5e-01 4.4e-03 1.1e-04 3.2e-06
5 meV sine shift, density error / donors: predictor 0.00241, frozen 0.10508
linear start, solves: predictor, underrelaxation (0.9): 5, 81
linear start, solves: Anderson with beta (0.1, 0.3, 1.0): 38, 20, 25
grid step 0.50 -> 0.25 nm: sheet density 0.03716 -> 0.03716 nm^-2, solves 5 -> 5
6 random potentials at 5 K: error factors within -0.1054, 0.1690
largest <X>/<D> found at T = 0: layer 1.9980, wire 3.9960
```
